Dear colleague,

Two silicon atoms per surface cell are enough to obtain the broken-bond surface energies of the (111), (110) and (100) faces, including the difference between the two possible (111) cuts. The calculation below does this in closed form and then compares it with a cut through the infinite crystal.

**Premises**

The atoms stay at their ideal diamond-lattice positions, so the faces are neither relaxed nor reconstructed. The energy is a sum over nearest-neighbour bonds, each contributing $-\varepsilon$, and its zero is the energy of separated atoms. A dangling bond is one end of a severed bond. The surface energy $\gamma$ is the energy per area of one face.

For silicon I take as given a cubic lattice constant $a$ = 5.43 Å and a cohesive energy $E_{\rm coh}$ = 4.63 eV per atom. Each atom has four bonds, and each bond is shared by two atoms. There are therefore two bonds per atom, and

$$\varepsilon=\frac{E_{\rm coh}}{2},$$

which is 2.315 eV per bond.

**The two-atom slab**

Place the A atoms on the points of a face-centred cubic lattice. Each A atom is bonded to four B atoms, displaced from it by

$$\mathbf b_1=\tfrac a4(1,1,1),\quad \mathbf b_2=\tfrac a4(1,-1,-1),\quad \mathbf b_3=\tfrac a4(-1,1,-1),\quad \mathbf b_4=\tfrac a4(-1,-1,1).$$

Let $\mathbf n$ be the unit normal of the face and $d$ the spacing of successive A planes. The bond heights in units of $d$ are $h_i=\mathbf b_i\cdot\mathbf n/d$:

| Face | $d$ | $h_1,h_2,h_3,h_4$ |
|---|---|---|
| (111) | $a/\sqrt3$ | $3/4,\,-1/4,\,-1/4,\,-1/4$ |
| (110) | $a/(2\sqrt2)$ | $1,\,0,\,0,\,-1$ |
| (100) | $a/2$ | $1/2,\,1/2,\,-1/2,\,-1/2$ |

Now keep one A plane and the B plane displaced from it by one chosen bond vector, of height $h_0$. If $|h_0|<1$, no other atomic plane lies between these two, so the slab is a piece of crystal bounded by two planar cuts. It has one A and one B atom per surface cell. One A atom occupies the volume $a^3/4$, so the cell area is

$$A=\frac{a^3}{4d}.$$

A bond $i$ survives in the slab when $h_i=h_0$. Let $k$ be the number of surviving bonds per cell, and $m=4-k$ the number lost. Two atoms in the bulk have energy $-4\varepsilon$, while the slab cell has energy $-k\varepsilon$. The slab has two faces, hence

$$A\gamma=\frac{-k\varepsilon+4\varepsilon}2=\frac{m\varepsilon}2,\qquad \gamma=\frac mA\,\frac{\varepsilon}2=\frac mA\,\frac{E_{\rm coh}}4 .$$

Each severed bond leaves one end on each side of its cut, so $\rho=m/A$ is the density of dangling bonds on one face. The result is

$$\boxed{\gamma=\rho\,\frac{E_{\rm coh}}4}$$

**The four cases**

For (111) there are two choices of slab. With $h_0=-1/4$, the three inclined bonds survive and the one along the normal is lost. This is the shuffle cut. With $h_0=3/4$, the bond along the normal survives and the three inclined ones are lost. This is the glide cut. For (110) the condition $|h_0|<1$ requires $h_0=0$, and two bonds survive within a flat layer. For (100) either sign of $h_0$ leaves two bonds.

| Cut | $k$ | $m$ | $A$ | $\rho$ | $\rho$ (nm⁻²) | $\gamma$ (J/m²) |
|---|---|---|---|---|---|---|
| (111) shuffle | 3 | 1 | $\sqrt3a^2/4$ | $4/(\sqrt3a^2)$ | 7.83 | 1.45 |
| (110) | 2 | 2 | $a^2/\sqrt2$ | $2\sqrt2/a^2$ | 9.59 | 1.78 |
| (100) | 2 | 2 | $a^2/2$ | $4/a^2$ | 13.6 | 2.52 |
| (111) glide | 1 | 3 | $\sqrt3a^2/4$ | $4\sqrt3/a^2$ | 23.5 | 4.36 |

With the shuffle cut for (111), the ratios are

$$\gamma_{111}:\gamma_{110}:\gamma_{100}=1:\sqrt{3/2}:\sqrt3,$$

or 1 : 1.225 : 1.732. The glide cut costs three times the shuffle cut, because it severs three bonds instead of one in the same cell area. The cohesive energy cancels from all these ratios.

**Why two atoms suffice**

Stack $P$ such slabs to restore a thicker crystal. In every case above, the differences $h_i-h_0$ are $-1$, 0 or 1. The lost bonds therefore connect adjacent slabs, and each of the $P-1$ junctions restores $m$ bonds per cell. The total number of bonds is

$$Pk+(P-1)m=4P-m .$$

The deficit relative to the bulk is still $m$, so $\gamma$ does not depend on the thickness. The two-atom slab already gives the surface energy of the thick crystal under the stated premises.

**Comparison with a cut through the infinite crystal**

Put a cutting plane at height $\zeta d$, measured from an A plane and not passing through any atoms. Bond $i$ starts at an integer height $p$ and ends at $p+h_i$. Counting the integers $p$ for which the plane lies between these ends gives the number of severed bonds per cell:

$$N(\zeta)=\sum_{i=1}^4\left|\lfloor\zeta\rfloor-\lfloor\zeta-h_i\rfloor\right| .$$

For (110) and (100), $N=2$ at every allowed height. For (111), $N=1$ when $0<\zeta<3/4$ and $N=3$ when $3/4<\zeta<1$. These are the values of $m$ found with the slabs.

Separating the crystal costs $N\varepsilon/A$ per area and creates two faces with equal dangling-bond densities. Half of the cost belongs to each face, which reproduces $\gamma=\rho E_{\rm coh}/4$. For the (111) shuffle cut, the separation work is twice $\gamma$, or 2.91 J/m². If you compare a separation work with the table, divide it by two first.

There is also a formula averaged over the height of the cut. A bond of type $i$ is severed when its A atom lies within a layer of thickness $|\mathbf b_i\cdot\mathbf n|$ on the appropriate side of the plane. With $4/a^3$ A atoms per volume,

$$\bar\rho=\frac4{a^3}\sum_{i=1}^4|\mathbf b_i\cdot\mathbf n| .$$

This gives $2\sqrt2/a^2$ for (110) and $4/a^2$ for (100), in agreement with the table. For (111) it gives

$$\bar\rho_{111}=\frac34\,\frac4{\sqrt3a^2}+\frac14\,\frac{4\sqrt3}{a^2}=\frac{2\sqrt3}{a^2},$$

which is a mean over the two cuts, weighted by the gaps in which they lie. It corresponds to 2.18 J/m², or one and a half times the shuffle value, and would place (111) above (110). To find the cheapest (111) face, take the minimum over the cut height, not the mean. That minimum is the shuffle cut, and it makes (111) the lowest of the three faces in this model.